# True capacitance of a leaky capacitor from readings at two frequencies: verification in Python

```python
"""Two-frequency recovery of a leaky capacitor's capacitance.

Circuit: C parallel to Rp, the pair in series with Rs. A parallel-mode meter
reports Cm and D, where admittance Y = omega*Cm*(D + j).
Result under test, with y = Cm*(1 + D**2):
    C = (f1**2*y1 - f2**2*y2)/(f1**2 - f2**2)
f0 = 1/(2*pi*Rp*C) is the leakage corner frequency.
SI units inside; engineering units in the printed output.
"""
import numpy as np
import sympy as sp
from scipy.constants import epsilon_0, pi
from scipy.integrate import solve_ivp
from scipy.optimize import minimize_scalar


def meter(z, f):
    """Parallel-mode reading of an impedance."""
    y = 1 / z
    return y.imag / (2 * pi * f), y.real / y.imag


def circuit(f, c, rp, rs, inductance=0.0):
    w = 2 * pi * f
    return rs + 1j * w * inductance + 1 / (1 / rp + 1j * w * c)


def recover(fa, ca, da, fb, cb, db):
    """Return C, Rp, f0 and the two separate estimates of Rs."""
    ya, yb = ca * (1 + da**2), cb * (1 + db**2)
    numerator = fa**2 * ya - fb**2 * yb
    c = numerator / (fa**2 - fb**2)
    corner = np.sqrt(fa**2 * fb**2 * (yb - ya) / numerator)
    rp = 1 / (2 * pi * corner * c)
    rsa = da / (2 * pi * fa * ya) - rp / (1 + (fa / corner)**2)
    rsb = db / (2 * pi * fb * yb) - rp / (1 + (fb / corner)**2)
    return c, rp, corner, rsa, rsb


def recover_from_z(fa, za, fb, zb):
    return recover(fa, *meter(za, fa), fb, *meter(zb, fb))


def time_domain_reading(f, c, rs, leak, amplitude):
    """Integrate the circuit equation and extract the fundamental current."""
    w = 2 * pi * f

    def slope(phase, u):
        return ((amplitude * np.cos(phase) - u) / rs - leak(u)) / (w * c)

    phases = 2 * pi + 2 * pi * np.arange(256) / 256
    run = solve_ivp(slope, (0, 4 * pi), [amplitude], method="DOP853",
                    t_eval=phases, rtol=1e-11, atol=1e-14, max_step=0.02)
    assert run.success
    current = (amplitude * np.cos(phases) - run.y[0]) / rs
    admittance = 2 * np.mean(current * np.exp(-1j * phases)) / amplitude
    return meter(1 / admittance, f)


# Illustrative parameters of an ultrathin-oxide capacitor
side = 30e-6
physical_t, equivalent_t = 1.6e-9, 2.0e-9
eps_r = 3.9
leak_density = 2e4          # A/m^2
log_slope = 4.0             # d ln(J)/dV, 1/V
Rs = 300.0
f1, f2 = 5e6, 1e6
osc_rms = 0.025
area = side**2
C = eps_r * epsilon_0 * area / equivalent_t
I_dc = leak_density * area
Rp = 1 / (I_dc * log_slope)
f0 = 1 / (2 * pi * Rp * C)
w1, w2, w0 = 2 * pi * f1, 2 * pi * f2, 2 * pi * f0

# Symbolic test of the straight-line law, starting from the circuit
ws, cs, rps, rss = sp.symbols("w c rp rs", positive=True)
zc = rss + rps / (1 + sp.I * ws * rps * cs)
y_re, y_im = sp.together(1 / zc).as_real_imag()
cm_s, d_s = y_im / ws, y_re / y_im
line = ws**2 * cm_s * (1 + d_s**2) - ws**2 * cs - 1 / (rps**2 * cs)
assert sp.simplify(line) == 0

# Synthetic readings from time integration, linear leakage
amp = osc_rms * np.sqrt(2)
c1, d1 = time_domain_reading(f1, C, Rs, lambda u: u / Rp, amp)
c2, d2 = time_domain_reading(f2, C, Rs, lambda u: u / Rp, amp)
clean = recover(f1, c1, d1, f2, c2, d2)
assert np.allclose(clean, [C, Rp, f0, Rs, Rs], rtol=1e-5, atol=0)
for f, cm, d in ((f1, c1, d1), (f2, c2, d2)):
    w = 2 * pi * f
    cm_law = C / ((1 + Rs / Rp)**2 + (w * Rs * C)**2)
    d_law = (1 + Rs / Rp) / (w * Rp * C) + w * Rs * C
    assert np.allclose([cm, d], [cm_law, d_law], rtol=1e-6, atol=0)

# Recovery from readings rounded as on a display (0.001 pF, 0.0001)
c1r, c2r = round(c1 * 1e12, 3) * 1e-12, round(c2 * 1e12, 3) * 1e-12
d1r, d2r = round(d1, 4), round(d2, 4)
y1r, y2r = c1r * (1 + d1r**2), c2r * (1 + d2r**2)
C_r, Rp_r, f0_r, Rs1_r, Rs2_r = recover(f1, c1r, d1r, f2, c2r, d2r)
assert abs(C_r / C - 1) < 3e-4 and abs(Rp_r / Rp - 1) < 1e-3
assert max(abs(Rs1_r - Rs), abs(Rs2_r - Rs)) < 3

# Random circuits
rng = np.random.default_rng(4)
for _ in range(200):
    ct = 10**rng.uniform(-12, -10)
    rpt = rng.uniform(0.5, 20) / (w1 * ct)
    rst = rpt * 10**rng.uniform(-3, 0)
    got = recover_from_z(f1, circuit(f1, ct, rpt, rst),
                         f2, circuit(f2, ct, rpt, rst))
    assert np.allclose(got[:2], [ct, rpt], rtol=1e-8, atol=0)
    assert np.allclose(got[3:], rst, rtol=1e-6, atol=0)

# Minimum of the dissipation, found numerically
best = minimize_scalar(
    lambda q: meter(circuit(10**q, C, Rp, Rs), 10**q)[1],
    bounds=(5, 8), method="bounded", options={"xatol": 1e-9})
f_min = np.sqrt((1 + Rs / Rp) / (Rs * Rp)) / (2 * pi * C)
d_min = 2 * np.sqrt(Rs / Rp * (1 + Rs / Rp))
assert abs(10**best.x / f_min - 1) < 1e-4
assert abs(best.fun / d_min - 1) < 1e-8

# Random magnitude and phase errors
sig_m, sig_p = 1e-3, 1e-3


def sigma_law(fa, fb, sm, sp_):
    da = meter(circuit(fa, C, Rp, Rs), fa)[1]
    db = meter(circuit(fb, C, Rp, Rs), fb)[1]
    r2, k = (fb / fa)**2, (f0 / fa)**2
    return np.sqrt((1 + k)**2 * (sm**2 + da**2 * sp_**2)
                   + (r2 + k)**2 * (sm**2 + db**2 * sp_**2)) / (1 - r2)


def monte_carlo(fa, fb, sm, sp_, n=100000):
    noisy = []
    for f in (fa, fb):
        error = (1 + sm * rng.normal(size=n)) * np.exp(
            1j * sp_ * rng.normal(size=n))
        noisy.append(circuit(f, C, Rp, Rs) * error)
    got = recover_from_z(fa, noisy[0], fb, noisy[1])
    return np.std(got[0]) / C, np.std(got[4] - got[3])


sigma_good = sigma_law(f1, f2, sig_m, sig_p)
mc_good, rs_scatter = monte_carlo(f1, f2, sig_m, sig_p)
assert abs(mc_good / sigma_good - 1) < 0.02   # sampling error about 0.2 %
fl1, fl2 = 1e5, 1e4
sigma_low = sigma_law(fl1, fl2, sig_m, sig_p)
# errors reduced so that the test stays in the linear regime
mc_low, _ = monte_carlo(fl1, fl2, sig_m / 1000, sig_p / 1000)
assert abs(1000 * mc_low / sigma_low - 1) < 0.02

# A purely real series resistance may differ between the two frequencies
# without harming C; a reactance that comes with it would shift C
z1 = circuit(f1, C, Rp, Rs)
z2 = circuit(f2, C, Rp, Rs)
changed_rs = recover_from_z(f1, z1, f2, circuit(f2, C, Rp, 2 * Rs))
assert abs(changed_rs[0] / C - 1) < 1e-10

# Shunt conductance larger at the lower frequency only
kappa = 0.05
shunt = recover_from_z(f1, z1, f2, circuit(f2, C, Rp / (1 + kappa), Rs))
shunt_err = shunt[0] / C - 1
shunt_law = -2 * kappa * f0**2 / (f1**2 - f2**2)
assert abs(shunt_err / shunt_law - 1) < 0.05   # neglected kappa squared

# Lead inductance
lead = 0.2e-6
ind = recover_from_z(f1, circuit(f1, C, Rp, Rs, lead),
                     f2, circuit(f2, C, Rp, Rs, lead))
ind_err = ind[0] / C - 1
freq_sum = w1**2 + w2**2 + 2 * w0**2
ind_law = lead * C * freq_sum
assert abs(ind_err / ind_law - 1) < 0.03       # neglected second order
assert abs(ind[4] - ind[3]) > 5

# Series resistance distributed under the gate, as a many-section ladder
R_layer = 3 * Rs


def ladder(f, sections=400):
    half = R_layer / (2 * sections)
    y_cell = (1 / Rp + 2j * pi * f * C) / sections
    z = half + 1 / y_cell
    for _ in range(sections - 1):
        z = half + 1 / (y_cell + 1 / (half + z))
    return z


dist = recover_from_z(f1, ladder(f1), f2, ladder(f2))
dist_err = dist[0] / C - 1
dist_law = -(R_layer * C)**2 / 45 * freq_sum
assert abs(dist_err / dist_law - 1) < 0.05     # neglected higher orders

# Exponential tunnelling leakage at finite oscillator level


def exp_leak(u):
    return I_dc * np.expm1(log_slope * u)


n1 = time_domain_reading(f1, C, Rs, exp_leak, amp)
n2 = time_domain_reading(f2, C, Rs, exp_leak, amp)
nonlin = recover(f1, *n1, f2, *n2)
nonlin_c = nonlin[0] / C - 1
nonlin_g = Rp / nonlin[1] - 1
nonlin_law = (log_slope * amp)**2 / 8
assert abs(nonlin_c) < 1e-4
assert abs(nonlin_g / nonlin_law - 1) < 0.15   # Rs lowers the film voltage

oxide_voltage, breakdown = 1.0, 15.0           # rough V and rough MV/cm
field = oxide_voltage / physical_t / 1e8
assert field < breakdown
t_rec = eps_r * epsilon_0 * area / C_r

print(f"Gate side {side*1e6:.0f} um; area {area*1e4:.2e} cm2")
print(f"Relative permittivity {eps_r:.1f}")
print(f"Physical oxide thickness {physical_t*1e9:.2f} nm")
print(f"Equivalent thickness, input {equivalent_t*1e9:.2f} nm")
print(f"Leakage density {leak_density/1e4:.1f} A/cm2")
print(f"Leakage log slope {log_slope:.1f} 1/V")
print(f"Leakage current {I_dc*1e6:.2f} uA")
print(f"True C {C*1e12:.4f} pF")
print(f"True Rp {Rp/1e3:.4f} kOhm; true Rs {Rs:.1f} Ohm")
print(f"True leakage corner f0 {f0/1e6:.4f} MHz")
print(f"Frequencies f1 {f1/1e6:.1f} MHz, f2 {f2/1e6:.1f} MHz")
print(f"Reading at f1: Cm {c1r*1e12:.3f} pF, D {d1r:.4f}")
print(f"Reading at f2: Cm {c2r*1e12:.3f} pF, D {d2r:.4f}")
print(f"Parallel-mode error at f1 {100*(c1r/C-1):.2f} %")
print(f"Parallel-mode error at f2 {100*(c2r/C-1):.2f} %")
print(f"y1 {y1r*1e12:.4f} pF; y2 {y2r*1e12:.4f} pF")
print(f"Error of y1 as C {100*(y1r/C-1):.2f} %")
print(f"Error of y2 as C {100*(y2r/C-1):.2f} %")
print(f"f1^2 y1 {f1**2*y1r:.3f} F Hz2 (= pF MHz2)")
print(f"f2^2 y2 {f2**2*y2r:.3f} F Hz2 (= pF MHz2)")
print(f"Recovered C {C_r*1e12:.4f} pF")
print(f"Recovered C error {100*(C_r/C-1):.4f} %")
print(f"Recovered f0 {f0_r/1e6:.4f} MHz")
print(f"Recovered Rp {Rp_r/1e3:.4f} kOhm")
print(f"Recovered Rs from f1 {Rs1_r:.2f} Ohm")
print(f"Recovered Rs from f2 {Rs2_r:.2f} Ohm")
print(f"C per area {C_r/area*100:.4f} uF/cm2")
print(f"Recovered equivalent thickness {t_rec*1e9:.4f} nm")
print(f"Excess over physical oxide {(t_rec-physical_t)*1e9:.3f} nm")
print(f"Minimum D {d_min:.4f} at {f_min/1e6:.3f} MHz")
print(f"Magnitude error, 1 sigma {100*sig_m:.2f} %")
print(f"Phase error, 1 sigma {1e3*sig_p:.2f} mrad")
print(f"Sigma of C, law {100*sigma_good:.4f} %")
print(f"Sigma of C, Monte Carlo {100*mc_good:.4f} %")
print(f"Sigma of Rs difference {rs_scatter:.2f} Ohm")
print(f"Low pair {fl1/1e3:.0f} and {fl2/1e3:.0f} kHz")
print(f"Low-pair sigma of C, linear law {100*sigma_low:.0f} %")
print(f"Shunt conductance rise at f2 {100*kappa:.1f} %")
print(f"C error from it {100*shunt_err:.3f} %; law {100*shunt_law:.3f} %")
print(f"Lead inductance {lead*1e6:.2f} uH")
print(f"C error from it {100*ind_err:.3f} %; law {100*ind_law:.3f} %")
print(f"Rs with inductance: f1 {ind[3]:.1f}, f2 {ind[4]:.1f} Ohm")
print(f"Distributed layer resistance {R_layer:.0f} Ohm")
print(f"C error from it {100*dist_err:.3f} %; law {100*dist_law:.3f} %")
print(f"Oscillator level {osc_rms*1e3:.0f} mV rms")
print(f"C error, nonlinear leakage {100*nonlin_c:.5f} %")
print(f"Shunt conductance shift {100*nonlin_g:.3f} %")
print(f"Small-amplitude law for it {100*nonlin_law:.3f} %")
print(f"DC drop across Rs {I_dc*Rs*1e3:.2f} mV")
print(f"Rough oxide voltage {oxide_voltage:.1f} V")
print(f"Oxide field {field:.2f} MV/cm")
print(f"Rough breakdown field {breakdown:.0f} MV/cm")
print("every check passed")
```

Printed output:

```
Gate side 30 um; area 9.00e-06 cm2
Relative permittivity 3.9
Physical oxide thickness 1.60 nm
Equivalent thickness, input 2.00 nm
Leakage density 2.0 A/cm2
Leakage log slope 4.0 1/V
Leakage current 18.00 uA
True C 15.5391 pF
True Rp 13.8889 kOhm; true Rs 300.0 Ohm
True leakage corner f0 0.7374 MHz
Frequencies f1 5.0 MHz, f2 1.0 MHz
Reading at f1: Cm 14.589 pF, D 0.2971
Reading at f2: Cm 14.877 pF, D 0.7827
Parallel-mode error at f1 -6.11 %
Parallel-mode error at f2 -4.26 %
y1 15.8767 pF; y2 23.9909 pF
Error of y1 as C 2.17 %
Error of y2 as C 54.39 %
f1^2 y1 396.919 F Hz2 (= pF MHz2)
f2^2 y2 23.991 F Hz2 (= pF MHz2)
Recovered C 15.5387 pF
Recovered C error -0.0029 %
Recovered f0 0.7375 MHz
Recovered Rp 13.8876 kOhm
Recovered Rs from f1 299.92 Ohm
Recovered Rs from f2 299.65 Ohm
C per area 1.7265 uF/cm2
Recovered equivalent thickness 2.0001 nm
Excess over physical oxide 0.400 nm
Minimum D 0.2971 at 5.072 MHz
Magnitude error, 1 sigma 0.10 %
Phase error, 1 sigma 1.00 mrad
Sigma of C, law 0.1113 %
Sigma of C, Monte Carlo 0.1112 %
Sigma of Rs difference 11.41 Ohm
Low pair 100 and 10 kHz
Low-pair sigma of C, linear law 416 %
Shunt conductance rise at f2 5.0 %
C error from it -0.232 %; law -0.227 %
Lead inductance 0.20 uH
C error from it 0.333 %; law 0.332 %
Rs with inductance: f1 302.2, f2 322.7 Ohm
Distributed layer resistance 900 Ohm
C error from it -0.456 %; law -0.465 %
Oscillator level 25 mV rms
C error, nonlinear leakage 0.00001 %
Shunt conductance shift 0.224 %
Small-amplitude law for it 0.250 %
DC drop across Rs 5.40 mV
Rough oxide voltage 1.0 V
Oxide field 6.25 MV/cm
Rough breakdown field 15 MV/cm
every check passed
```
